# Coalescence Stress of Cylindrical Islands at Fixed Centre Spacing: a numerical check

```python
"""Coalescence stress of a row of long adhesive cylinders, plane strain.

Result under test, for centre spacing 2R:
 stress/Ep = (pi/16)^(1/3) (L-1)^(1/3) (L-1/2)^(-4/3) eta^(2/3)
Ep = E/(1-nu^2), eta = w/(Ep R), w = work of adhesion,
a = contact half-width, L = ln(4R/a), stress = tension/(2R).
The largest equilibrium stress is Ep (3/8) pi^(1/3) eta^(2/3).
Functions below use units Ep = R = 1. Half-gap g means spacing 2(R+g).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv

pi = np.pi


def compliance(n, nu):
    """Radial displacement amplitude for unit radial traction cos(n theta)."""
    return (1/(n - 1) + (3 - 4*nu)/(n + 1))/(2*(1 - nu))


def breathing(nu):
    """Radial displacement for unit uniform radial traction."""
    return (1 - 2*nu)/(1 - nu)


def hertz(a):
    return pi*a**2/4


def far_log(a, shift=0.0):
    return np.log(4/a) - 1 + shift


def punch(a, g=0.0, shift=0.0):
    ell = far_log(a, shift)
    return (pi*g/2 + hertz(a)*(ell + 0.5))/ell


def tension(a, g=0.0, shift=0.0):
    return punch(a, g, shift) - hertz(a)


def energy(a, g=0.0):
    return g*tension(a, g) + a**2/8*(2*punch(a, g) - hertz(a))


def contact_width(eta, g=0.0, shift=0.0):
    """Stable equilibrium half-width: the root on the rising branch."""
    def excess(log_a):
        a = np.exp(log_a)
        return punch(a, g, shift)**2/(pi*a)/eta - 1
    grid = np.linspace(np.log(1e-20), np.log(0.5), 4001)
    start = grid[np.argmin(excess(grid))]
    return np.exp(brentq(excess, start, np.log(0.5), xtol=1e-13))


def stress_formula(eta):
    L = np.log(4/contact_width(eta))
    return (pi/16)**(1/3)*(L - 1)**(1/3)*(L - 0.5)**(-4/3)*eta**(2/3)


def exponent(a):
    L = np.log(4/a)
    return (2 + 1/(L - 1))/(3 + 1/((L - 1)*(L - 0.5)))


# Disk harmonics: check equilibrium, boundary traction and displacement.
x, y = sp.symbols("x y", real=True)
nu_s = sp.Rational(31, 100)
for n in (2, 4):
    c = sp.Rational(1, 2*(n + 1))
    d = -sp.Rational(n, 2*(n - 1))
    z, zb = x + sp.I*y, x - sp.I*y
    field = sp.expand(((3 - 4*nu_s)*c*z**(n + 1)
                       - (n + 1)*c*z*zb**n - d*zb**(n - 1))/2)
    ux, uy = field.as_real_imag()
    exx, eyy = sp.diff(ux, x), sp.diff(uy, y)
    lam = 2*nu_s/(1 - 2*nu_s)          # shear modulus is one here
    sxx = lam*(exx + eyy) + 2*exx
    syy = lam*(exx + eyy) + 2*eyy
    sxy = sp.diff(ux, y) + sp.diff(uy, x)
    assert sp.expand(sp.diff(sxx, x) + sp.diff(sxy, y)) == 0
    assert sp.expand(sp.diff(sxy, x) + sp.diff(syy, y)) == 0
    for angle in (0.7, 1.9):
        ct, st = np.cos(angle), np.sin(angle)
        s1, s2, s3 = [float(v.subs({x: ct, y: st})) for v in (sxx, syy, sxy)]
        assert abs(s1*ct + s3*st - np.cos(n*angle)*ct) < 1e-10
        assert abs(s3*ct + s2*st - np.cos(n*angle)*st) < 1e-10
    value = float(ux.subs({x: 1, y: 0}))/((1 - 0.31)/2)
    assert abs(value - compliance(n, 0.31)) < 1e-12

# The harmonic sum near the load must become the logarithmic kernel.
even = np.arange(2, 2000001, 2, dtype=float)
for nu_test in (0.2, 0.31, 0.5):
    for angle in (0.05, 0.02):
        total = (breathing(nu_test) + 2*np.sum(
            compliance(even, nu_test)*np.cos(even*angle)))/pi
        limit = 2/pi*(np.log(2/angle) - 1)
        assert abs(total - limit) < 0.6*angle

# Traction must produce the required displacement inside the contact.
a_test, g_test = 0.08, 0.003


def displacement(s, a, g):
    def integrand(beta):
        load = punch(a, g)/pi - a**2*np.cos(beta)**2/2
        return load*(np.log(2/abs(s - a*np.sin(beta))) - 1)
    split = np.arcsin(s/a)
    left = quad(integrand, -pi/2, split, limit=200)[0]
    right = quad(integrand, split, pi/2, limit=200)[0]
    return 2/pi*(left + right)


for g in (0.0, g_test):
    for fraction in (0.15, 0.45, 0.8):
        s = fraction*a_test
        assert abs(displacement(s, a_test, g) - g - s*s/2) < 1e-7


def energy_quadrature(a, g):
    def work(beta):
        load = punch(a, g)/pi - a**2*np.cos(beta)**2/2
        return load*(g + (a*np.sin(beta))**2/2)
    return quad(work, -pi/2, pi/2, epsabs=1e-15, epsrel=1e-12)[0]


for g in (0.0, g_test):
    h = 1e-4*a_test
    slope = (energy_quadrature(a_test + h, g)
             - energy_quadrature(a_test - h, g))/(2*h)
    assert abs(slope/(2*punch(a_test, g)**2/(pi*a_test)) - 1) < 1e-5
    assert abs(energy_quadrature(a_test, g)/energy(a_test, g) - 1) < 1e-8


# Full disk: expand unknown radial traction, minimize complementary energy.
def disk_solution(alpha, nu, order=3, reach=2000):
    n = np.arange(2, reach/alpha, 2, dtype=float)
    basis = np.array([(-1)**k*jv(2*k, n*alpha) for k in range(order)])
    matrix = 2*(basis*compliance(n, nu)) @ basis.T
    matrix[0, 0] += breathing(nu)
    matrix *= pi
    target = np.array([pi*((k == 0) - (-1)**k*jv(2*k, alpha))
                       for k in range(order)])
    coeff = np.linalg.solve(matrix, target)
    return pi*coeff[0], coeff @ target


def disk_state(alpha, nu, order=3, reach=2000):
    """Return adhesion number and mean stress of the full-disk solution."""
    h = 0.01*alpha
    upper = disk_solution(alpha + h, nu, order, reach)[1]
    lower = disk_solution(alpha - h, nu, order, reach)[1]
    force = disk_solution(alpha, nu, order, reach)[0]
    return (upper - lower)/(4*h), force/2


disk_rows = []
for alpha in (0.1, 0.03, 0.01):
    eta_disk, stress_disk = disk_state(alpha, 0.31)
    error = stress_disk/stress_formula(eta_disk) - 1
    # Radial loading gives a first-order difference in contact angle.
    assert abs(error) < alpha
    disk_rows.append((alpha, eta_disk, stress_disk, error))
assert abs(disk_rows[2][3]) < abs(disk_rows[0][3])
disk_slope = (np.log(disk_rows[1][2]/disk_rows[2][2])
              / np.log(disk_rows[1][1]/disk_rows[2][1]))
assert abs(disk_slope - exponent(np.sqrt(0.03*0.01))) < 0.01

# Local exponent and its slow approach to two thirds.
limits = []
for eta_test in (1e-3, 1e-6, 1e-12, 1e-30):
    step = 1e-3
    slope = np.log(stress_formula(eta_test*np.exp(step))
                   / stress_formula(eta_test*np.exp(-step)))/(2*step)
    m = exponent(contact_width(eta_test))
    assert abs(slope - m) < 1e-5
    limits.append((eta_test, m))
assert all(limits[i][1] > limits[i+1][1] > 2/3 for i in range(3))
assert limits[-1][1] - 2/3 < 0.02

# Example inputs: rough typical values for nickel, SI units.
E, nu = 200e9, 0.31
surface_energy, boundary_energy = 2.0, 0.9
radius = 50e-9
w = 2*surface_energy - boundary_energy
Ep = E/(1 - nu**2)
eta = w/(Ep*radius)
a = contact_width(eta)
L = np.log(4/a)
stress = stress_formula(eta)*Ep
assert abs(tension(a)/2*Ep/stress - 1) < 1e-9
minimum = minimize_scalar(lambda v: energy(v) - 2*eta*v,
                          bounds=(0.005, 0.5), method="bounded",
                          options={"xatol": 1e-10})
assert abs(minimum.x/a - 1) < 1e-4

# Largest adhesive tension and the gap at which it occurs.
best = minimize_scalar(lambda v: -(np.sqrt(pi*v*eta) - hertz(v)),
                       bounds=(0.001, 0.5), method="bounded",
                       options={"xatol": 1e-11})
bound = 3/8*pi**(1/3)*eta**(2/3)
assert abs(-best.fun/2/bound - 1) < 1e-8
a_max = (eta/pi)**(1/3)
assert abs(best.x/a_max - 1) < 1e-4
q_max = np.sqrt(pi*a_max*eta)
g_max = 2/pi*(q_max*far_log(a_max) - hertz(a_max)*(far_log(a_max) + 0.5))
assert abs(contact_width(eta, g_max)/a_max - 1) < 1e-7
excess_max = energy(a_max, g_max) - 2*eta*a_max
assert excess_max > 0                  # metastable while centres are held


def net_energy(g):
    width = contact_width(eta, g)
    return energy(width, g) - 2*eta*width


g_neutral = brentq(net_energy, 0, g_max)
stress_neutral = tension(contact_width(eta, g_neutral), g_neutral)/2*Ep

print("INPUTS (rough nickel-like values)")
print(f"Young modulus E = {E/1e9:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"surface energy = {surface_energy:.1f} J/m2")
print(f"boundary energy = {boundary_energy:.1f} J/m2")
print(f"island radius R = {radius*1e9:.0f} nm")
print("MAIN RESULT, spacing 2R")
print(f"work of adhesion w = {w:.2f} J/m2")
print(f"plane-strain modulus Ep = {Ep/1e9:.1f} GPa")
print(f"eta = w/(Ep R) = {eta:.4e}; eta^(2/3) = {eta**(2/3):.4e}")
print(f"contact half-width a = {a*radius*1e9:.3f} nm; a/R = {a:.4f}")
print(f"L = ln(4R/a) = {L:.4f}")
print(f"Hertz push P_H = {hertz(a)*Ep*radius:.2f} N/m")
print(f"adhesive pull Q = {punch(a)*Ep*radius:.2f} N/m")
print(f"net tension T = {tension(a)*Ep*radius:.2f} N/m")
print(f"average stress = {stress/1e6:.1f} MPa = {stress/1e9:.4f} GPa")
print(f"stress/Ep = {stress/Ep:.4e}; local exponent = {exponent(a):.4f}")
print("SCALING: R (nm), a (nm), stress (MPa), stress/(Ep eta^(2/3)), exponent")
for r in (20e-9, 50e-9, 100e-9, 200e-9):
    e = w/(Ep*r)
    ar = contact_width(e)
    sr = stress_formula(e)
    print(f"  {r*1e9:.0f}, {ar*r*1e9:.3f}, {sr*Ep/1e6:.1f}, "
          f"{sr/e**(2/3):.4f}, {exponent(ar):.4f}")
print("EXPONENT LIMIT: eta, local exponent")
for e, m in limits:
    print(f"  {e:.0e}, {m:.4f}")
print("LARGEST EQUILIBRIUM STRESS")
print(f"bound = {bound*Ep/1e6:.1f} MPa; bound/(Ep eta^(2/3)) = "
      f"{bound/eta**(2/3):.4f}")
print(f"its half-width = {a_max*radius*1e9:.3f} nm; "
      f"half-gap g = {g_max*radius*1e9:.3f} nm")
print(f"its energy above separated islands = "
      f"{excess_max*Ep*radius**2/const.e*1e-9:.1f} eV/nm")
print(f"energy-neutral half-gap = {g_neutral*radius*1e9:.3f} nm; "
      f"stress there = {stress_neutral/1e6:.1f} MPa")
print("FULL-DISK TEST, radial loading: a/R, eta, stress/Ep, difference from formula (%)")
for alpha, e, s, error in disk_rows:
    print(f"  {alpha:.2f}, {e:.4e}, {s:.4e}, {100*error:.2f}")
print(f"disk exponent between the two smallest contacts = {disk_slope:.4f}")
eta_fine, stress_fine = disk_state(0.1, nu, order=4, reach=4000)
shift_eta = abs(eta_fine/disk_rows[0][1] - 1)
shift_stress = abs(stress_fine/disk_rows[0][2] - 1)
assert max(shift_eta, shift_stress) < 2e-3
print(f"basis/cutoff shift: eta {100*shift_eta:.4f} %, "
      f"stress {100*shift_stress:.4f} %")

print("NEGLECTED EFFECTS (order estimates)")
small_gap = 0.1e-9/radius
gap_stress = tension(contact_width(eta, small_gap), small_gap)/2*Ep
print(f"stress with half-gap 0.1 nm = {gap_stress/1e6:.1f} MPa")
for change in (-0.5, 0.5):
    width = contact_width(eta, shift=change)
    value = tension(width, shift=change)/2*Ep
    print(f"stress with support log constant {change:+.1f} = "
          f"{value/1e6:.1f} MPa")
for trial_E in (130e9, 300e9):
    trial_Ep = trial_E/(1 - nu**2)
    value = stress_formula(w/(trial_Ep*radius))*trial_Ep
    print(f"stress with directional E {trial_E/1e9:.0f} GPa = "
          f"{value/1e6:.1f} MPa")
cohesive_range = 0.25e-9
zone = pi/8*Ep*w/(w/cohesive_range)**2
print(f"cohesive range = {cohesive_range*1e9:.2f} nm; edge zone = "
      f"{zone*1e9:.2f} nm; zone/a = {zone/(a*radius):.2f}")
surface_stress = 2.0
print(f"surface stress {surface_stress:.1f} N/m divided by R (cancelled by internal pressure) = "
      f"{surface_stress/radius/1e6:.1f} MPa")
centre_pressure = (a/2 - punch(a)/(pi*a))*Ep
ideal_shear = E/(2*(1 + nu))/(2*pi)
print(f"contact-centre pressure = {centre_pressure/1e9:.2f} GPa; "
      f"ideal shear scale = {ideal_shear/1e9:.2f} GPa")
atomic_volume, diffusion_prefactor, barrier = 1.1e-29, 3e-15, 1.2
print(f"diffusion inputs: {diffusion_prefactor:.0e} m3/s, {barrier:.1f} eV, "
      f"atomic volume {atomic_volume*1e27:.3f} nm3")
for temperature in (300, 600):
    thermal = const.k*temperature
    diffusion = diffusion_prefactor*np.exp(-barrier*const.e/thermal)
    time = (a*radius)**2*radius*thermal/(Ep*atomic_volume*diffusion)
    print(f"boundary diffusion time scale (tension halves far sooner) at {temperature} K = {time:.1e} s")
print("PASS")
```

It prints:

```
INPUTS (rough nickel-like values)
Young modulus E = 200 GPa; Poisson ratio = 0.31
surface energy = 2.0 J/m2
boundary energy = 0.9 J/m2
island radius R = 50 nm
MAIN RESULT, spacing 2R
work of adhesion w = 3.10 J/m2
plane-strain modulus Ep = 221.3 GPa
eta = w/(Ep R) = 2.8021e-04; eta^(2/3) = 4.2821e-03
contact half-width a = 5.023 nm; a/R = 0.1005
L = ln(4R/a) = 3.6842
Hertz push P_H = 87.70 N/m
adhesive pull Q = 104.04 N/m
net tension T = 16.34 N/m
average stress = 163.4 MPa = 0.1634 GPa
stress/Ep = 7.3836e-04; local exponent = 0.7612
SCALING: R (nm), a (nm), stress (MPa), stress/(Ep eta^(2/3)), exponent
  20, 2.693, 329.3, 0.1887, 0.7690
  50, 5.023, 163.4, 0.1724, 0.7612
  100, 8.039, 96.6, 0.1618, 0.7559
  200, 12.851, 57.3, 0.1524, 0.7511
EXPONENT LIMIT: eta, local exponent
  1e-03, 0.7723
  1e-06, 0.7297
  1e-12, 0.7007
  1e-30, 0.6808
LARGEST EQUILIBRIUM STRESS
bound = 520.4 MPa; bound/(Ep eta^(2/3)) = 0.5492
its half-width = 2.234 nm; half-gap g = 0.498 nm
its energy above separated islands = 84.8 eV/nm
energy-neutral half-gap = 0.362 nm; stress there = 465.7 MPa
FULL-DISK TEST, radial loading: a/R, eta, stress/Ep, difference from formula (%)
  0.10, 2.7659e-04, 7.2312e-04, -1.09
  0.03, 6.7627e-06, 4.5238e-05, -0.48
  0.01, 2.3795e-07, 3.9299e-06, -0.19
disk exponent between the two smallest contacts = 0.7300
basis/cutoff shift: eta 0.0329 %, stress 0.0189 %
NEGLECTED EFFECTS (order estimates)
stress with half-gap 0.1 nm = 258.6 MPa
stress with support log constant -0.5 = 190.1 MPa
stress with support log constant +0.5 = 143.0 MPa
stress with directional E 130 GPa = 147.5 MPa
stress with directional E 300 GPa = 180.1 MPa
cohesive range = 0.25 nm; edge zone = 1.75 nm; zone/a = 0.35
surface stress 2.0 N/m divided by R (cancelled by internal pressure) = 40.0 MPa
contact-centre pressure = 4.52 GPa; ideal shear scale = 12.15 GPa
diffusion inputs: 3e-15 m3/s, 1.2 eV, atomic volume 0.011 nm3
boundary diffusion time scale (tension halves far sooner) at 300 K = 1.0e+08 s
boundary diffusion time scale (tension halves far sooner) at 600 K = 1.7e-02 s
PASS
```
